# Choosing the sampling interval for two-state fits of random telegraph noise: a numerical check

```python
"""
Random telegraph noise of one trap, sampled every dt and fitted by a two-state
hidden Markov model (HMM).
Result under test: for instantaneous samples the uncorrected times dt/P01 and
dt/P10 are both too long by b = x/(1-exp(-x)), x = dt*(1/tau_c+1/tau_e), and
the logarithm of the transition matrix restores the true times.
State 0: trap empty, high current, mean dwell tau_c (capture time).
State 1: trap filled, low current, mean dwell tau_e (emission time).
P[i,j]: probability of state j one sample after state i.
Times are in ms and currents in nA unless a name says otherwise.
"""
import itertools
import math
import numpy as np
from scipy import constants as const
from scipy.linalg import expm, logm

rng = np.random.default_rng(20517)


def transition_matrix(tau_c, tau_e, dt):
    kc, ke = 1 / tau_c, 1 / tau_e
    moved = -math.expm1(-(kc + ke) * dt) / (kc + ke)
    return np.array([[1 - kc * moved, kc * moved],
                     [ke * moved, 1 - ke * moved]])


def corrected_times(P, dt):
    lam = 1 - P[0, 1] - P[1, 0]
    assert 0 < lam < 1, "no real two-state generator exists"
    total_rate = -math.log(lam) / dt
    leave = P[0, 1] + P[1, 0]
    return np.array([leave / (total_rate * P[0, 1]),
                     leave / (total_rate * P[1, 0])])


def uncorrected_times(P, dt):
    return np.array([dt / P[0, 1], dt / P[1, 0]])


def bias_factor(x):
    return x / -math.expm1(-x)


def unseen_share(y):
    return 1 + math.expm1(-y) / y


def simulate_jumps(duration, tau_c, tau_e):
    """Jump times of a trap that starts empty; even entries are captures."""
    cycles = int(1.2 * duration / (tau_c + tau_e)) + 200
    dwell = np.empty(2 * cycles)
    dwell[0::2] = rng.exponential(tau_c, cycles)
    dwell[1::2] = rng.exponential(tau_e, cycles)
    jumps = np.cumsum(dwell)
    assert jumps[-1] > duration
    return jumps


def point_samples(jumps, duration, dt):
    times = np.arange(int(round(duration / dt))) * dt
    return np.searchsorted(jumps, times, side="right") % 2


def averaged_samples(jumps, duration, dt):
    """Filled share of the time within each sampling interval."""
    knots = np.concatenate(([0.0], jumps))
    dwell = np.diff(knots)
    dwell[0::2] = 0.0
    filled_time = np.concatenate(([0.0], np.cumsum(dwell)))
    edges = np.arange(int(round(duration / dt)) + 1) * dt
    return np.diff(np.interp(edges, knots, filled_time)) / dt


def forward(y, start, P, mean, sigma):
    """y has shape (samples per block, blocks)."""
    dens = np.exp(-0.5 * ((y[:, None, :] - mean[None, :, None]) / sigma) ** 2)
    dens /= sigma * math.sqrt(2 * math.pi)
    alpha = np.empty_like(dens)
    scale = np.empty_like(y)
    a = start[:, None] * dens[0]
    PT = P.T.copy()
    for n in range(len(y)):
        if n > 0:
            a = (PT @ a) * dens[n]
        scale[n] = a[0] + a[1]
        a = a / scale[n]
        alpha[n] = a
    return dens, alpha, scale


def posterior(y, start, P, mean, sigma):
    dens, alpha, scale = forward(y, start, P, mean, sigma)
    weight = dens / scale[:, None, :]
    beta = np.ones_like(dens)
    for n in range(len(y) - 2, -1, -1):
        beta[n] = P @ (weight[n + 1] * beta[n + 1])
    gamma = alpha * beta
    counts = P * np.tensordot(alpha[:-1], weight[1:] * beta[1:],
                              axes=([0, 2], [0, 2]))
    return np.log(scale).sum(), gamma, counts


def fit_hmm(y):
    """Baum-Welch fit; every update must not lower the likelihood."""
    start = np.array([0.5, 0.5])
    P = np.array([[0.8, 0.2], [0.3, 0.7]])
    mean = np.quantile(y, [0.9, 0.1])
    sigma = y.std() / 2
    previous = -np.inf
    for iteration in range(1, 601):
        loglik, gamma, counts = posterior(y, start, P, mean, sigma)
        assert loglik >= previous - 1e-5
        previous = loglik
        old = np.concatenate((P.ravel(), mean, [sigma]))
        start = gamma[0].mean(axis=1)
        P = counts / counts.sum(axis=1, keepdims=True)
        weight = gamma.sum(axis=(0, 2))
        mean = np.array([(gamma[:, i] * y).sum() for i in (0, 1)]) / weight
        square = sum((gamma[:, i] * (y - mean[i]) ** 2).sum() for i in (0, 1))
        sigma = math.sqrt(square / y.size)
        new = np.concatenate((P.ravel(), mean, [sigma]))
        if np.max(np.abs(new - old)) < 1e-7:
            return start, P, mean, sigma, iteration
    raise AssertionError("Baum-Welch did not converge")


def log_time_covariance(y, dt, start, P, mean, sigma):
    """Covariance of (ln tau_c, ln tau_e) from the scores of the blocks."""
    theta = np.concatenate((np.log(corrected_times(P, dt)), mean, [sigma]))

    def block_loglik(p):
        matrix = transition_matrix(math.exp(p[0]), math.exp(p[1]), dt)
        return np.log(forward(y, start, matrix, p[2:4], p[4])[2]).sum(axis=0)

    h = 1e-4
    scores = []
    for k in range(5):
        shift = np.zeros(5)
        shift[k] = h
        scores.append((block_loglik(theta + shift)
                       - block_loglik(theta - shift)) / (2 * h))
    scores = np.array(scores)
    cov = np.linalg.inv(scores @ scores.T)
    distance = cov @ scores.sum(axis=1) / np.sqrt(np.diag(cov))
    assert np.max(np.abs(distance)) < 0.05   # fit sits at the maximum
    return cov[:2, :2]


# ---- device: rough values for a small monolayer MoS2 transistor on SiO2 ----
q, kB = const.e, const.k
width, length, t_ox = 200e-9, 100e-9, 30e-9
mobility, v_over, v_drain, temperature = 20e-4, 0.5, 0.05, 300.0
c_ox = 3.9 * const.epsilon_0 / t_ox


def drain_current(overdrive):
    return width / length * mobility * c_ox * overdrive * v_drain


current = drain_current(v_over) * 1e9
carriers = c_ox * v_over * width * length / q
v_shift = q / (c_ox * width * length)
step = (drain_current(v_over) - drain_current(v_over - v_shift)) * 1e9
assert abs(step / (mobility * q * v_drain / length**2 * 1e9) - 1) < 1e-9
print(f"channel W {width*1e9:.0f} nm, L {length*1e9:.0f} nm, oxide "
      f"{t_ox*1e9:.0f} nm, mobility {mobility*1e4:.0f} cm2/Vs")
print(f"overdrive {v_over:.2f} V, drain {v_drain:.2f} V, "
      f"temperature {temperature:.0f} K")
print(f"oxide capacitance {c_ox*100:.4f} uF/cm2, carriers {carriers:.1f}")
print(f"current {current:.1f} nA, one-electron threshold shift "
      f"{v_shift*1e3:.2f} mV, current step {step:.3f} nA")

tau = np.array([4.0, 1.0])
noise = 0.5
levels = np.array([current, current - step])
rate = (1 / tau).sum()
filled = tau[1] / tau.sum()
duration, block = 60000.0, 100.0
intervals = [0.2, 0.5, 1.0, 2.0]
print(f"true tau_c {tau[0]:.1f} ms, tau_e {tau[1]:.1f} ms, K {rate:.3f} 1/ms, "
      f"filled share {filled:.2f}")
print(f"noise {noise:.2f} nA, step/noise {step/noise:.2f}, record "
      f"{duration/1e3:.0f} s in {duration/block:.0f} blocks")

# ---- transition matrix against matrix exponential and logarithm ----
generator = np.array([[-1 / tau[0], 1 / tau[0]], [1 / tau[1], -1 / tau[1]]])
for dt in intervals:
    P_exact = expm(generator * dt)
    assert np.allclose(P_exact, transition_matrix(*tau, dt), atol=1e-12)
    G = logm(P_exact) / dt
    assert np.allclose(corrected_times(P_exact, dt),
                       [1 / G[0, 1], 1 / G[1, 0]], rtol=1e-8)

# ---- forward-backward against the sum over all hidden paths ----
y_short = levels[np.array([0, 0, 1, 1, 0, 1, 0, 0])] + rng.normal(0, noise, 8)
P_short, start_short = transition_matrix(*tau, 0.5), np.array([0.7, 0.3])
total, path_counts, path_gamma = 0.0, np.zeros((2, 2)), np.zeros((8, 2))
for path in itertools.product((0, 1), repeat=8):
    w = start_short[path[0]]
    for n, s in enumerate(path):
        w *= math.exp(-(y_short[n] - levels[s])**2 / (2 * noise**2))
        w /= noise * math.sqrt(2 * math.pi)
        if n > 0:
            w *= P_short[path[n - 1], s]
    total += w
    for n, s in enumerate(path):
        path_gamma[n, s] += w
        if n > 0:
            path_counts[path[n - 1], s] += w
ll, gam, cnt = posterior(y_short[:, None], start_short, P_short, levels, noise)
assert abs(ll - math.log(total)) < 1e-9
assert np.allclose(cnt, path_counts / total, atol=1e-9)
assert np.allclose(gam[:, :, 0], path_gamma / total, atol=1e-9)

# ---- long noise-free record: lost visits and visible run lengths ----
long_duration = 1.0e6
long_jumps = simulate_jumps(long_duration, *tau)
captures, emissions = long_jumps[0::2], long_jumps[1::2]
for dt in intervals:
    s = point_samples(long_jumps, long_duration, dt)
    entries = np.count_nonzero(np.diff(s) == 1)
    runs = dt * np.array([np.count_nonzero(s == 0),
                          np.count_nonzero(s == 1)]) / entries
    b = bias_factor(rate * dt)
    assert np.allclose(runs, b * tau, rtol=0.02)
    cell_c, cell_e = np.floor(captures / dt), np.floor(emissions / dt)
    miss_filled = np.mean(cell_c == cell_e)
    miss_empty = np.mean(cell_e[:-1] == cell_c[1:])
    short = np.mean(emissions - captures < dt)
    u_f, u_e = unseen_share(dt / tau[1]), unseen_share(dt / tau[0])
    assert abs(miss_filled - u_f) < 0.006 and abs(miss_empty - u_e) < 0.006
    assert abs(short + math.expm1(-dt / tau[1])) < 0.006
    print(f"dt {dt:.1f} ms: filled visits shorter than dt "
          f"{-100*math.expm1(-dt/tau[1]):.1f} %, unseen {100*u_f:.1f} %; "
          f"empty unseen {100*u_e:.1f} %; lost count {100*(1-1/b):.1f} %")
    print(f"  noise-free visible mean runs {runs[0]:.3f} and {runs[1]:.3f} ms, "
          f"formula {b*tau[0]:.3f} and {b*tau[1]:.3f} ms")
    if dt == 0.5:
        now_empty = s[1:-1] == 0
        after_empty = s[2:][now_empty & (s[:-2] == 0)].mean()
        after_filled = s[2:][now_empty & (s[:-2] == 1)].mean()
        assert abs(after_empty - after_filled) < 0.004
        print(f"  P01 given previous state empty {after_empty:.4f}, "
              f"filled {after_filled:.4f}")

# ---- HMM fits of noisy traces ----
jumps = simulate_jumps(duration, *tau)


def into_blocks(trace, dt):
    return np.ascontiguousarray(trace.reshape(-1, int(round(block / dt))).T)


fits, errors = {}, {}
for dt in intervals:
    states = point_samples(jumps, duration, dt)
    white = rng.normal(0, noise, states.size)
    trace = levels[states] + white
    y = into_blocks(trace, dt)
    start, P, mean, sigma, iterations = fit_hmm(y)
    raw, good = uncorrected_times(P, dt), corrected_times(P, dt)
    cov = log_time_covariance(y, dt, start, P, mean, sigma)
    se = np.sqrt(np.diag(cov))
    jac = np.empty((2, 2))
    for k in (0, 1):
        up, down = good.copy(), good.copy()
        up[k] *= math.exp(1e-4)
        down[k] *= math.exp(-1e-4)
        jac[:, k] = (np.log(uncorrected_times(transition_matrix(*up, dt), dt))
                     - np.log(uncorrected_times(transition_matrix(*down, dt), dt))
                     ) / 2e-4
    se_raw = np.sqrt(np.diag(jac @ cov @ jac.T))
    b = bias_factor(rate * dt)
    assert np.all(np.abs(np.log(good / tau)) < 4 * se)
    assert np.all(np.abs(np.log(raw / (b * tau))) < 4 * se_raw)
    assert np.all(np.log(raw / tau) > 5 * se_raw)
    fits[dt], errors[dt] = (P, mean, sigma, raw, good), se
    print(f"HMM dt {dt:.1f} ms: x {rate*dt:.3f}, b {b:.3f}, P01 {P[0,1]:.4f}, "
          f"P10 {P[1,0]:.4f}, {iterations} iterations")
    print(f"  uncorrected tau_c {raw[0]:.3f} ms, tau_e {raw[1]:.3f} ms")
    print(f"  corrected tau_c {good[0]:.3f} +- {good[0]*se[0]:.3f} ms, "
          f"tau_e {good[1]:.3f} +- {good[1]*se[1]:.3f} ms")
    if dt == 0.2:
        label = (trace < levels.mean()).astype(int)
        entries = np.count_nonzero(np.diff(label) == 1)
        seen = dt * np.array([np.sum(label == 0), np.sum(label == 1)]) / entries
        eps = 0.5 * math.erfc(step / (2 * math.sqrt(2) * noise))
        E = np.array([[1 - eps, eps], [eps, 1 - eps]])
        joint = E.T @ np.diag([1 - filled, filled]) \
            @ transition_matrix(*tau, dt) @ E
        expected = dt * joint.sum(axis=1) / joint[0, 1]
        assert np.allclose(seen, expected, rtol=0.04)
        print(f"  threshold misreads {100*eps:.2f} %, gives tau_c {seen[0]:.3f} "
              f"ms, tau_e {seen[1]:.3f} ms (formula {expected[0]:.3f}, "
              f"{expected[1]:.3f} ms)")
    if dt == 0.5:
        kept_trace, kept_white = trace, white
assert np.all(errors[2.0] > errors[0.2])

thermal = kB * temperature / q * 1e3
raw_long = fits[2.0][3]
print(f"trap level kT ln(tau_c/tau_e): true {thermal*math.log(tau[0]/tau[1]):.1f}"
      f" meV, uncorrected fit at 2 ms "
      f"{thermal*math.log(raw_long[0]/raw_long[1]):.1f} meV")

# ---- neglected effect: every sample is an average over dt ----
dt = 0.5
averaged = current - step * averaged_samples(jumps, duration, dt) + kept_white
_, P_avg, mean_avg, sigma_avg, _ = fit_hmm(into_blocks(averaged, dt))
t_avg = corrected_times(P_avg, dt)
print(f"averaging readout, dt 0.5 ms: HMM with logarithm gives tau_c "
      f"{t_avg[0]:.3f} ms, tau_e {t_avg[1]:.3f} ms")
print(f"  fitted step {mean_avg[0]-mean_avg[1]:.3f} nA, noise {sigma_avg:.3f} nA; "
      f"point readout {fits[dt][1][0]-fits[dt][1][1]:.3f} and "
      f"{fits[dt][2]:.3f} nA")
long_avg = current - step * averaged_samples(long_jumps, long_duration, dt)
long_avg += rng.normal(0, noise, long_avg.size)
centred = long_avg - long_avg.mean()
C1 = np.mean(centred[1:] * centred[:-1])
C2 = np.mean(centred[2:] * centred[:-2])
C1_formula = step**2 * filled * (1 - filled) / bias_factor(rate * dt)**2
assert abs(C1 / C1_formula - 1) < 0.03
K_cov = math.log(C1 / C2) / dt
fit_levels = fits[0.2][1]
p_cov = (fit_levels[0] - long_avg.mean()) / (fit_levels[0] - fit_levels[1])
t_cov = np.array([1 / (K_cov * p_cov), 1 / (K_cov * (1 - p_cov))])
assert np.allclose(t_cov, tau, rtol=0.04)
print(f"  covariances C1 {C1:.4f} nA2 (formula {C1_formula:.4f}), C2 {C2:.4f} nA2,"
      f" record {long_duration/1e3:.0f} s")
print(f"  covariance method: tau_c {t_cov[0]:.3f} ms, tau_e {t_cov[1]:.3f} ms")

# ---- neglected effect: a second, weaker and slower trap ----
step2, tau2 = 0.4, 20.0
second = point_samples(simulate_jumps(duration, tau2, tau2), duration, dt)
_, P_two, _, _, _ = fit_hmm(into_blocks(kept_trace - step2 * second, dt))
t_two = corrected_times(P_two, dt)
print(f"second trap ({step2:.1f} nA, both times {tau2:.0f} ms), dt 0.5 ms: "
      f"tau_c {t_two[0]:.3f} ms, tau_e {t_two[1]:.3f} ms")

# ---- sizes of further neglected effects ----
bandwidth = 10e3
tau_amp = 1e3 / (2 * math.pi * bandwidth)
jump_rate = 2 / tau.sum()
print(f"amplifier {bandwidth/1e3:.0f} kHz: time constant {tau_amp*1e3:.1f} us, "
      f"samples within it after a jump about {100*jump_rate*tau_amp:.2f} %")
print(f"  noise correlation between samples at 0.2 ms "
      f"{math.exp(-0.2/tau_amp):.1e}")
R_channel = v_drain / (current * 1e-9)
R_contacts = 2 * 5e3 * 1e-6 / width
ratio = (R_channel / (R_channel + R_contacts))**2
print(f"channel {R_channel/1e3:.0f} kohm, contacts (rough) {R_contacts/1e3:.0f} "
      f"kohm: step falls to {step*ratio:.3f} nA")
depth = 1.5e-9
print(f"trap {depth*1e9:.1f} nm inside oxide: step lower by "
      f"{100*depth/t_ox:.1f} %; drain voltage lowers current by "
      f"{100*v_drain/(2*v_over):.1f} %")
johnson = math.sqrt(4 * kB * temperature / R_channel * bandwidth * math.pi / 2)
print(f"thermal noise of channel {johnson*1e9:.3f} nA; oxide field from "
      f"overdrive {v_over/t_ox*1e-8:.3f} MV/cm")
barrier = 0.4
drift = barrier * q / (kB * temperature**2)
heating = current * 1e-9 * v_drain * t_ox / (1.4 * width * length)
print(f"thermal barrier (rough) {barrier:.1f} eV: times change {100*drift:.1f} "
      f"% per K; self-heating {heating*1e3:.1f} mK")
print("all tests passed")
```

Running it gives:

```
channel W 200 nm, L 100 nm, oxide 30 nm, mobility 20 cm2/Vs
overdrive 0.50 V, drain 0.05 V, temperature 300 K
oxide capacitance 0.1151 uF/cm2, carriers 71.8
current 115.1 nA, one-electron threshold shift 6.96 mV, current step 1.602 nA
true tau_c 4.0 ms, tau_e 1.0 ms, K 1.250 1/ms, filled share 0.20
noise 0.50 nA, step/noise 3.20, record 60 s in 600 blocks
dt 0.2 ms: filled visits shorter than dt 18.1 %, unseen 9.4 %; empty unseen 2.5 %; lost count 11.5 %
  noise-free visible mean runs 4.522 and 1.127 ms, formula 4.521 and 1.130 ms
dt 0.5 ms: filled visits shorter than dt 39.3 %, unseen 21.3 %; empty unseen 6.0 %; lost count 25.6 %
  noise-free visible mean runs 5.381 and 1.342 ms, formula 5.379 and 1.345 ms
  P01 given previous state empty 0.0929, filled 0.0930
dt 1.0 ms: filled visits shorter than dt 63.2 %, unseen 36.8 %; empty unseen 11.5 %; lost count 42.9 %
  noise-free visible mean runs 7.020 and 1.751 ms, formula 7.008 and 1.752 ms
dt 2.0 ms: filled visits shorter than dt 86.5 %, unseen 56.8 %; empty unseen 21.3 %; lost count 63.3 %
  noise-free visible mean runs 10.909 and 2.721 ms, formula 10.894 and 2.724 ms
HMM dt 0.2 ms: x 0.250, b 1.130, P01 0.0446, P10 0.1767, 16 iterations
  uncorrected tau_c 4.484 ms, tau_e 1.132 ms
  corrected tau_c 3.967 +- 0.042 ms, tau_e 1.001 +- 0.010 ms
  threshold misreads 5.46 %, gives tau_c 1.912 ms, tau_e 0.585 ms (formula 1.926, 0.584 ms)
HMM dt 0.5 ms: x 0.625, b 1.345, P01 0.0928, P10 0.3684, 21 iterations
  uncorrected tau_c 5.388 ms, tau_e 1.357 ms
  corrected tau_c 4.018 +- 0.054 ms, tau_e 1.012 +- 0.012 ms
HMM dt 1.0 ms: x 1.250, b 1.752, P01 0.1429, P10 0.5668, 27 iterations
  uncorrected tau_c 6.997 ms, tau_e 1.764 ms
  corrected tau_c 4.015 +- 0.072 ms, tau_e 1.012 +- 0.017 ms
HMM dt 2.0 ms: x 2.500, b 2.724, P01 0.1834, P10 0.7320, 34 iterations
  uncorrected tau_c 10.903 ms, tau_e 2.732 ms
  corrected tau_c 4.041 +- 0.155 ms, tau_e 1.013 +- 0.038 ms
trap level kT ln(tau_c/tau_e): true 35.8 meV, uncorrected fit at 2 ms 35.8 meV
averaging readout, dt 0.5 ms: HMM with logarithm gives tau_c 5.145 ms, tau_e 1.264 ms
  fitted step 1.433 nA, noise 0.514 nA; point readout 1.603 and 0.501 nA
  covariances C1 0.2264 nA2 (formula 0.2271), C2 0.1208 nA2, record 1000 s
  covariance method: tau_c 3.982 ms, tau_e 0.994 ms
second trap (0.4 nA, both times 20 ms), dt 0.5 ms: tau_c 4.149 ms, tau_e 1.055 ms
amplifier 10 kHz: time constant 15.9 us, samples within it after a jump about 0.64 %
  noise correlation between samples at 0.2 ms 3.5e-06
channel 434 kohm, contacts (rough) 50 kohm: step falls to 1.288 nA
trap 1.5 nm inside oxide: step lower by 5.0 %; drain voltage lowers current by 5.0 %
thermal noise of channel 0.024 nA; oxide field from overdrive 0.167 MV/cm
thermal barrier (rough) 0.4 eV: times change 5.2 % per K; self-heating 6.2 mK
all tests passed
```
